Dear colleague,

An ion that enters a crystal at a small angle to an atomic row is steered by many atoms in turn, and this letter derives how large that angle may be. The derivation starts from a screened pair potential, obtains the potential of a whole row, and then finds the two axial critical angles ψ₁ and ψ₂. At the end I put in numbers for phosphorus moving along a ⟨100⟩ row of a germanium-like model crystal.

1. PREMISES AND CONVENTIONS

The ion has atomic number Z₁, mass M, speed v and kinetic energy E = Mv²/2, measured far from the row, and its motion is non-relativistic. The row is straight, isolated and static. Its atoms have atomic number Z₂, stand a distance d apart and are held fixed. Energy loss to electrons is left out.

The angle between the ion's velocity and the row, far from the row, is ψ. It is small, so sin ψ is replaced by ψ. Distance from the row is r, and position along it is z. Angles are in radians unless degrees are named. I write e² for the square of the elementary charge divided by 4πε₀, so that e²/R is an energy.

The interaction of the ion with one atom at distance R is Lindhard's standard potential,

V(R) = Z₁Z₂e² [1/R − 1/√(R² + 3a²)].   (1)

The screening length a is taken in Lindhard's form, with a₀ the Bohr radius:

a = (1/2)(3π/4)^(2/3) a₀ / √(Z₁^(2/3) + Z₂^(2/3)).   (2)

One further premise, a criterion for steering by the row as a whole, is stated in section 4, where it is first needed.

2. THE STRING POTENTIAL

At the point (r, z) the ion feels the sum of V over all atoms of the row. This sum is periodic in z with period d. The string potential U(r) is its average over one period. Averaging the sum over one period is the same as integrating a single term over the whole line, because the shifted periods fit together without gap or overlap:

U(r) = (1/d) ∫ V(√(r² + z²)) dz, with z from −∞ to ∞.   (3)

Put q² = r² + 3a². The integral of 1/√(z² + r²) from −L to L is 2 asinh(L/r), and that of 1/√(z² + q²) is 2 asinh(L/q). Each grows without bound as L increases, so the difference must be taken before the limit. Since asinh(w) = ln(w + √(w² + 1)), it approaches ln(2w) for large w, and therefore

2 asinh(L/r) − 2 asinh(L/q) → 2 ln(q/r) = ln(q²/r²).

With the abbreviation B = Z₁Z₂e²/d, which is an energy, the string potential is

U(r) = B ln(1 + 3a²/r²).   (4)

It is repulsive, falls steadily with r, vanishes far from the row and grows without bound as r → 0. Its slope is

U′(r) = −6Ba² / [r(r² + 3a²)].   (5)

3. TRANSVERSE ENERGY AND THE TURNING DISTANCE

Let the ion move in U(r) instead of the periodic sum. Its total energy is then (p_z² + p_⊥²)/2M + U(r), where p_z and p_⊥ are the momentum components along and across the row. Since U does not depend on z, there is no force along the row and p_z is constant. The remaining part of the energy is therefore conserved by itself. Far from the row U vanishes and p_⊥ = Mvψ, which fixes its value:

p_⊥²/2M + U(r) = Eψ².   (6)

An ion aimed straight at the row line has no angular momentum about it. It turns back where p_⊥ = 0, at the distance r_m given by

U(r_m) = Eψ².   (7)

An ion with angular momentum still has transverse kinetic energy at its closest point. There U is smaller than Eψ², and since U falls with r, the closest distance is larger than r_m. The ion aimed at the row line is thus the most demanding case, and I use it from here on.

Equation (7) has a solution for every ψ, because U has no upper bound. Conservation of transverse energy by itself therefore sets no critical angle. The limit has to come from the condition under which a row of separate atoms may be replaced by its average.

4. WHEN THE ROW ACTS AS A WHOLE

Consider the deflection φ caused by one atom that the ion passes at distance r, in the impulse approximation: the path during the encounter is taken as a straight line parallel to the row. The transverse momentum received is the time integral of −∂V/∂r. With dt = dz/v and equation (3), it is

Δp = −(1/v) (d/dr) ∫ V dz = −(d/v) U′(r).

Division by the momentum Mv, with Mv² = 2E, gives the angle

φ(r) = −d U′(r)/(2E) = 3Bda² / [E r(r² + 3a²)].   (8)

This deflection is largest at the smallest r, hence at the turning distance.

Reflection by the row changes the direction of motion from ψ towards the row to ψ away from it, a total of 2ψ. I now state the criterion: the row acts as a whole if an atom met at the turning distance supplies at most half of this total, that is,

φ(r_m) ≤ ψ.   (9)

The share of one half is a choice, and the critical angles below rest on it.

To see what the criterion demands, measure the turning distance in screening lengths, s = r_m/a, and write Λ = ln(1 + 3/s²). Equation (7) becomes

ψ = √(BΛ/E).   (10)

Define also the energy

E* = 2Bd²/a² = 2Z₁Z₂e²d/a².   (11)

Dividing (8) by (10) and eliminating B with (11) gives

φ/ψ = 3√(E*/2E) / G(s), with G(s) = s(s² + 3)√Λ.   (12)

The function G increases with s. Its logarithmic derivative is

G′/G = 3(1 + s² − 1/Λ) / [s(s² + 3)].

The inequality ln(1 + y) > y/(1 + y) for y > 0, used with y = 3/s², gives Λ > 3/(s² + 3). Hence 1/Λ < 1 + s²/3, which is less than 1 + s², and the derivative is positive. G also runs from zero at s → 0 to infinity at s → ∞. For each energy there is therefore one value s_c at which φ = ψ:

G(s_c) = 3√(E*/2E).   (13)

A larger angle means a closer turning point, by (7). The criterion is thus met for all angles up to ψ_c, the value of (10) at s = s_c, and violated for all larger ones.

5. HIGH ENERGY: THE ANGLE ψ₁

Equation (10) contains the energy explicitly and also through the logarithm Λ. The high-energy characteristic angle is defined by fixing this logarithm at 2, which means a barrier of height 2B:

Eψ₁² = 2B, or ψ₁ = √(2Z₁Z₂e²/(Ed)).   (14)

It remains to show that an ion at this angle is steered by the row as a whole. From Λ = 2, its turning distance is

r₁ = a√(3/(exp(2) − 1)) = 0.685 a,   (15)

whatever the energy. Inserting r₁ in (12) gives

φ/ψ₁ = k√(E*/E), with k = (exp(2) − 1)^(3/2) / (2√3 exp(2)) = 0.631.   (16)

Since k is less than 1, criterion (9) is satisfied for every E > E*. This is the range to which ψ₁ is assigned:

ψ₁ = √(2Z₁Z₂e²/(Ed)) for E > 2Z₁Z₂e²d/a².

The energy E* has a simple geometrical meaning. From (11) and (14),

ψ₁ = (a/d)√(E*/E),   (17)

so at E = E* an ion moving at the angle ψ₁ shifts sideways by one screening length per atomic spacing.

Please note what has been shown here. For E > E* the angle ψ₁ lies inside the limit ψ_c. It is a characteristic angle with a fixed barrier height, and the limit itself is ψ_c = ψ₁√(Λ_c/2), with Λ_c the logarithm at s_c.

6. LOW ENERGY: THE ANGLE ψ₂

Equation (16) also shows where ψ₁ must be given up. For E < k²E* a single atom at r₁ would supply more than half of the reflection, and the criterion fails. The ion must then turn farther out, at a smaller angle.

As E/E* → 0, the right side of (13) grows without bound, and so does s_c. The critical turning distance is then much larger than a, and the logarithm in (4) may be replaced by its argument's small part:

U(r) → 3Ba²/r².   (18)

With this form, the turning condition (7) reads Eψ² = 3Ba²/r_m². The deflection (8) becomes φ = 3Bda²/(E r_m³). Replacing 3Ba²/(E r_m²) by ψ² in the latter gives

φ = ψ²d/r_m.

The limit φ = ψ is therefore reached at

r_m = ψd.   (19)

In words, the ion's sideways shift per atomic spacing, at its incident angle, equals its turning distance. Putting (19) back into the turning condition gives

ψ⁴ = 3Ba²/(Ed²).

By (14), B/E = ψ₁²/2. The right side is then 3a²ψ₁²/(2d²), and the fourth root is the low-energy critical angle:

ψ₂ = √(√3 aψ₁/(√2 d)).   (20)

Since ψ₁ is proportional to E^(−1/2), ψ₂ is proportional to E^(−1/4).

The step from (4) to (18) can be checked without approximation. Equation (13) gives E*/E as a function of s_c. Using it in the ratio of (10) to (20) yields

ψ_c/ψ₂ = [s_c²(s_c² + 3)²Λ_c³/27]^(1/4).   (21)

For s_c → ∞ the product s_c²Λ_c tends to 3 and (s_c² + 3)/s_c² tends to 1. The bracket then tends to 1. Thus ψ₂ is the low-energy limit of the critical angle that follows from the full string potential and criterion (9).

7. JOINING THE TWO RANGES

The usual assignment takes ψ₁ above E* and ψ₂ below it. From (17) and (20),

ψ₂/ψ₁ = (3E/2E*)^(1/4).   (22)

The two expressions are equal at E = 2E*/3. At E* itself their ratio is (3/2)^(1/4) = 1.11, so the two-part rule has a step there. The energy E* is accordingly a conventional dividing line, and the derivation of ψ₂ as a limit refers to energies well below it.

8. PHOSPHORUS ALONG A ⟨100⟩ ROW

Compiled data list germanium with the diamond structure (Wing, 2021). Take the row through an atom at a cube corner, parallel to a cube edge. The face-centred atoms of the same sublattice lie off this line, and so do the atoms of the second sublattice, which are displaced by a quarter of the body diagonal. The spacing d along the row is therefore one full cube edge.

For that edge I use an assumed value of 0.57 nm. The numbers below thus belong to a model crystal with germanium's atomic number and structure. The atomic numbers are Z₁ = 15 and Z₂ = 32, and the ion energy is 100 keV.

Equation (2) gives a screening length a = 0.0117 nm. The dividing energy (11) is E* = 5.80 MeV. The ion's energy is below it, so ψ₂ is the angle to use.

The intermediate quantity from (14) is ψ₁ = 0.156 rad, or 8.92°. At this angle equation (16) gives φ/ψ₁ = 4.81, which exceeds 1, and criterion (9) rejects it. Equation (20) then gives

ψ₂ = 0.0624 rad = 3.58°.

As a check, return to the full potential (4). An ion entering at ψ₂ turns at r_m = 0.0328 nm, which is 2.81 screening lengths. An atom at that distance gives φ/ψ₂ = 0.929, below 1, so the criterion is met. Solving (13) numerically gives the limit ψ_c = 3.72°, and the ratio ψ_c/ψ₂ is 1.04.

For your choice of beam energy, the fourth-root law has a direct consequence. Raising the energy sixteenfold, to 1600 keV, still leaves it below E* in this model, and it halves ψ₂ to 1.79°.